**Numerical test of the Cowley–Sze pinning factor**

The program tests \(\phi_B=S(\Phi_M-\chi)+(1-S)\phi_0-Se\delta Q_b/\varepsilon_i\) with \(S=1/(1+e^2D\delta/\varepsilon_i)\). Here \(\phi_B\) is the electron barrier, \(\Phi_M\) the metal work function, \(\chi\) the electron affinity of the body, \(\phi_0\) the depth of the neutral level below the conduction edge, \(D\) the interface-state density, \(\delta\) and \(\varepsilon_i\) the thickness and permittivity of the gap, and \(Q_b\) the charge beyond the interface. The comparison is a finite-volume Poisson solution at 300 K, with the interface charge taken from a quadrature of the Fermi function. For a high-k body, the program asserts agreement of barriers within \(10^{-6}\) eV for two metals and for a nonzero \(Q_b\), and agreement of slopes within \(10^{-6}\) at \(Q_b=0\) for several densities, a doubled thickness and a doubled permittivity. For an n-type semiconductor, it asserts the closed-form depletion correction within \(10^{-5}\) eV and the local slope within \(10^{-4}\). For a density that varies linearly with energy, it asserts that the slope follows the density at the Fermi level. The output shows \(S=0.525\) for the main example, so that a work-function difference of 1.10 eV gives a flat-band voltage difference of 0.578 V.

## Check in Python

```python
# Result under test: barrier at a metal / thin gap / body contact,
#   phi_B = S (Phi_M - chi) + (1 - S) phi_0 - S e delta Q_b / eps_i,
#   S = 1 / (1 + e^2 D delta / eps_i).
# Phi_M: metal work function; chi: electron affinity of the body;
# phi_0: depth of the neutral level below the conduction edge;
# D: interface states per area and energy; delta, eps_i: gap thickness and
# permittivity; Q_b: charge per area beyond the interface plane.
# The formulas are compared with a finite-volume Poisson solution in which the
# interface charge is a quadrature of the Fermi function.
# Energies are in eV, all other internal quantities in SI units.
import numpy as np
from scipy.constants import e, epsilon_0, k
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.special import expit

T = 300.0
kT = k * T / e
DELTA = 0.3e-9
EPS_GAP = 3.0
D0 = 5e17            # 1/(m^2 eV)

highk = dict(chi=2.5, gap=6.0, phi0=2.2, eps=20.0, donors=0.0,
             length=3e-9, cells=30)
N_C = 2.5e25         # effective conduction-band density, 1/m^3
N_D = 1e24           # donors, 1/m^3
semi = dict(chi=4.0, gap=1.2, phi0=0.7, eps=12.0, donors=N_D,
            xi=kT * np.log(N_C / N_D), length=100e-9, cells=1000)


def interface_charge(vacuum, body, density, tilt):
    """Charge per area; metal Fermi level at zero, local vacuum level given."""
    edge_c = vacuum - body["chi"]
    energy = np.linspace(edge_c - body["gap"], edge_c, 6001)
    from_neutral = energy - (edge_c - body["phi0"])
    states = density * (1 + tilt * from_neutral)
    filled = trapezoid(states * expit(-energy / kT), energy)
    below = body["gap"] - body["phi0"]
    neutral = density * (below - tilt * below**2 / 2)
    return -e * (filled - neutral)


def poisson(phi_m, body, density=D0, delta=DELTA, eps_gap=EPS_GAP,
            far_charge=0.0, tilt=0.0):
    """Newton solution; returns vacuum level at interface and at far end."""
    j = 6
    x = np.concatenate([np.linspace(0, delta, j + 1), delta
                        + np.linspace(0, body["length"], body["cells"] + 1)[1:]])
    dx = np.diff(x)
    eps = np.where(np.arange(dx.size) < j, eps_gap, body["eps"]) * epsilon_0
    g = eps / dx
    volume = np.zeros(x.size)            # body volume belonging to each node
    volume[j:-1] += dx[j:] / 2
    volume[j + 1:] += dx[j:] / 2
    doped = body["donors"] > 0
    bulk = body["chi"] + body["xi"] if doped else phi_m
    u = np.full(x.size, bulk)
    u[:j + 1] = np.linspace(phi_m, bulk, j + 1)
    for _ in range(100):
        q = np.zeros(x.size)
        dq = np.zeros(x.size)
        if doped:
            boltz = np.exp(-(u - bulk) / kT)
            q += e * body["donors"] * (1 - boltz) * volume
            dq += e * body["donors"] * boltz / kT * volume
        q[j] += interface_charge(u[j], body, density, tilt)
        h = 1e-4
        dq[j] += (interface_charge(u[j] + h, body, density, tilt)
                  - interface_charge(u[j] - h, body, density, tilt)) / (2 * h)
        flux = g * np.diff(u)
        res = np.zeros(x.size)
        ab = np.zeros((3, x.size))
        res[0] = u[0] - phi_m
        ab[1, 0] = 1
        res[1:-1] = flux[1:] - flux[:-1] - q[1:-1]
        ab[0, 2:] = g[1:]
        ab[1, 1:-1] = -(g[1:] + g[:-1]) - dq[1:-1]
        ab[2, :-2] = g[:-1]
        if doped:
            res[-1] = u[-1] - bulk
            ab[1, -1] = 1
        else:
            res[-1] = -flux[-1] - far_charge
            ab[1, -1] = -g[-1]
            ab[2, -2] = g[-1]
        step = solve_banded((1, 1), ab, -res)
        u = u + step
        if np.max(np.abs(step)) < 1e-10:
            return u[j], u[-1]
    raise AssertionError("Poisson iteration did not converge")


def alpha(density=D0, delta=DELTA, eps_gap=EPS_GAP):
    return e * density * delta / (eps_gap * epsilon_0)


def pinning(density=D0, delta=DELTA, eps_gap=EPS_GAP):
    return 1 / (1 + alpha(density, delta, eps_gap))


def barrier(phi_m, body, far_charge=0.0):
    s = pinning()
    return (s * (phi_m - body["chi"]) + (1 - s) * body["phi0"]
            - s * DELTA * far_charge / (EPS_GAP * epsilon_0))


S = pinning()
print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"gap: thickness {DELTA*1e9:.2f} nm, relative permittivity {EPS_GAP:.1f}")
print(f"interface-state density D = {D0*1e-4:.2e} 1/(cm^2 eV)")
print(f"high-k body: chi {highk['chi']} eV, band gap {highk['gap']} eV, "
      f"phi_0 {highk['phi0']} eV")
phi_neutral = highk["chi"] + highk["phi0"]
print(f"neutral level below vacuum Phi_0 = {phi_neutral:.3f} eV")
print(f"alpha = e^2 D delta/eps_i = {alpha():.4f}")
print(f"pinning factor S = {S:.4f}")
d_half = EPS_GAP * epsilon_0 / (e * DELTA)
assert abs((poisson(4.9, highk, d_half)[0] - poisson(4.5, highk, d_half)[0])
           / 0.4 - 0.5) < 1e-6
print(f"density giving S = 1/2: {d_half*1e-4:.3e} 1/(cm^2 eV)")

# Two metals on the high-k body at flat band
far_levels = []
metals = (4.1, 5.2)
for phi_m in metals:
    near, far = poisson(phi_m, highk)
    far_levels.append(far)
    phi_b = barrier(phi_m, highk)
    assert abs(near - highk["chi"] - phi_b) < 1e-6
    charge = e * D0 * (phi_b - highk["phi0"])
    assert abs(charge - interface_charge(near, highk, D0, 0.0)) < 1e-6 * abs(charge)
    print(f"metal {phi_m:.1f} eV: barrier {phi_b:.4f} eV, "
          f"effective work function {phi_b+highk['chi']:.4f} eV")
    print(f"  Poisson barrier {near-highk['chi']:.4f} eV, vacuum-level drop "
          f"{phi_m-highk['chi']-phi_b:+.4f} eV")
    print(f"  interface charge {charge*100:+.3f} uC/cm^2 = "
          f"{charge/e*1e-4:+.3e} e/cm^2")
shift = far_levels[1] - far_levels[0]
assert abs(shift - S * (metals[1] - metals[0])) < 1e-6
print(f"work-function difference {metals[1]-metals[0]:.2f} eV -> "
      f"flat-band voltage difference {shift:.4f} V")

# Charge beyond the interface
q_far = -1e-2
near_q = poisson(metals[0], highk, far_charge=q_far)[0]
assert abs(near_q - highk["chi"] - barrier(metals[0], highk, q_far)) < 1e-6
print(f"charge beyond interface {q_far*100:.1f} uC/cm^2 changes barrier by "
      f"{near_q-poisson(metals[0], highk)[0]:+.4f} eV")

# Pinning factor for other densities, thicknesses and permittivities
print("S from formula and from Poisson slope (high-k body):")
cases = [(d, DELTA, EPS_GAP) for d in (1e16, 1e17, 1e18, 1e19)]
cases += [(D0, 2 * DELTA, EPS_GAP), (D0, DELTA, 2 * EPS_GAP)]
for dens, thick, perm in cases:
    slope = (poisson(4.9, highk, dens, thick, perm)[0]
             - poisson(4.5, highk, dens, thick, perm)[0]) / 0.4
    formula = pinning(dens, thick, perm)
    assert abs(slope - formula) < 1e-6
    print(f"  D {dens*1e-4:.0e} 1/(cm^2 eV), delta {thick*1e9:.1f} nm, "
          f"eps {perm:.0f}: {formula:.4f}, {slope:.4f}")

# Depletion charge of an n-type semiconductor
phi_m = 5.0
eps_s = semi["eps"] * epsilon_0
xi = semi["xi"]
simple = barrier(phi_m, semi)
gamma = S * DELTA / (EPS_GAP * epsilon_0) * np.sqrt(2 * e * eps_s * N_D)
root_y = -gamma / 2 + np.sqrt(gamma**2 / 4 + simple - xi - kT)
depleted = root_y**2 + xi + kT
numeric = poisson(phi_m, semi)[0] - semi["chi"]
assert abs(depleted - numeric) < 1e-5
assert abs(simple - numeric) > 1e-2      # the correction is really resolved
q_dep = np.sqrt(2 * e * eps_s * N_D) * root_y
width = q_dep / (e * N_D)
local = 1 / (1 + alpha() + eps_s * DELTA / (EPS_GAP * epsilon_0 * width))
slope = (poisson(phi_m + 0.01, semi)[0] - poisson(phi_m - 0.01, semi)[0]) / 0.02
assert abs(local - slope) < 1e-4 and abs(S - slope) > 5e-3
print(f"n-type body: chi {semi['chi']} eV, band gap {semi['gap']} eV, phi_0 "
      f"{semi['phi0']} eV, eps {semi['eps']:.0f}")
print(f"  donors {N_D*1e-6:.1e} 1/cm^3, N_c {N_C*1e-6:.1e} 1/cm^3, "
      f"xi {xi:.4f} eV, metal {phi_m:.1f} eV")
print(f"  barrier without depletion charge {simple:.4f} eV")
print(f"  gamma = {gamma:.5f} eV^(1/2), sqrt(y) = {root_y:.5f} eV^(1/2)")
print(f"  barrier with depletion charge {depleted:.4f} eV, Poisson {numeric:.4f} eV")
print(f"  depletion charge {q_dep*100:.4f} uC/cm^2, width {width*1e9:.2f} nm")
print(f"  local slope {local:.4f}, Poisson {slope:.4f}")

# Density varying linearly with energy: slope follows D at the Fermi level
tilt = 0.2
print(f"density tilted by {tilt} per eV about the neutral level (high-k body):")
tilted = []
for phi_m in metals:
    level = poisson(phi_m, highk, tilt=tilt)[0]
    at_fermi = D0 * (1 + tilt * (phi_neutral - level))
    slope = (poisson(phi_m + 0.01, highk, tilt=tilt)[0]
             - poisson(phi_m - 0.01, highk, tilt=tilt)[0]) / 0.02
    assert abs(slope - pinning(at_fermi)) < 1e-4
    tilted.append(slope)
    print(f"  metal {phi_m:.1f} eV: D at Fermi level {at_fermi*1e-4:.3e} "
          f"1/(cm^2 eV), slope {slope:.4f}")
assert abs(tilted[1] - tilted[0]) > 0.01
print("success")
```

Output:

```
temperature 300 K, kT = 0.02585 eV
gap: thickness 0.30 nm, relative permittivity 3.0
interface-state density D = 5.00e+13 1/(cm^2 eV)
high-k body: chi 2.5 eV, band gap 6.0 eV, phi_0 2.2 eV
neutral level below vacuum Phi_0 = 4.700 eV
alpha = e^2 D delta/eps_i = 0.9048
pinning factor S = 0.5250
density giving S = 1/2: 5.526e+13 1/(cm^2 eV)
metal 4.1 eV: barrier 1.8850 eV, effective work function 4.3850 eV
  Poisson barrier 1.8850 eV, vacuum-level drop -0.2850 eV
  interface charge -2.523 uC/cm^2 = -1.575e+13 e/cm^2
metal 5.2 eV: barrier 2.4625 eV, effective work function 4.9625 eV
  Poisson barrier 2.4625 eV, vacuum-level drop +0.2375 eV
  interface charge +2.103 uC/cm^2 = +1.313e+13 e/cm^2
work-function difference 1.10 eV -> flat-band voltage difference 0.5775 V
charge beyond interface -1.0 uC/cm^2 changes barrier by +0.0593 eV
S from formula and from Poisson slope (high-k body):
  D 1e+12 1/(cm^2 eV), delta 0.3 nm, eps 3: 0.9822, 0.9822
  D 1e+13 1/(cm^2 eV), delta 0.3 nm, eps 3: 0.8468, 0.8468
  D 1e+14 1/(cm^2 eV), delta 0.3 nm, eps 3: 0.3559, 0.3559
  D 1e+15 1/(cm^2 eV), delta 0.3 nm, eps 3: 0.0524, 0.0524
  D 5e+13 1/(cm^2 eV), delta 0.6 nm, eps 3: 0.3559, 0.3559
  D 5e+13 1/(cm^2 eV), delta 0.3 nm, eps 6: 0.6885, 0.6885
n-type body: chi 4.0 eV, band gap 1.2 eV, phi_0 0.7 eV, eps 12
  donors 1.0e+18 1/cm^3, N_c 2.5e+19 1/cm^3, xi 0.0832 eV, metal 5.0 eV
  barrier without depletion charge 0.8575 eV
  gamma = 0.03460 eV^(1/2), sqrt(y) = 0.84799 eV^(1/2)
  barrier with depletion charge 0.8282 eV, Poisson 0.8282 eV
  depletion charge 0.4948 uC/cm^2, width 30.88 nm
  local slope 0.5145, Poisson 0.5145
density tilted by 0.2 per eV about the neutral level (high-k body):
  metal 4.1 eV: D at Fermi level 5.310e+13 1/(cm^2 eV), slope 0.5100
  metal 5.2 eV: D at Fermi level 4.734e+13 1/(cm^2 eV), slope 0.5386
success
```
